Question: Why do two vibrational modes that exchange quanta quickly end up at different temperatures?

I am modelling a process plasma that contains two molecular gases at a gas temperature T = 400 K. Gas A is diatomic. Gas B is a linear triatomic, and only one nondegenerate stretch of it takes part. Collisions swap single quanta between the two modes, and I take this to be much faster than every other process that changes the vibrations. I expected one common vibrational temperature. Instead my rate equations settle at two, with the mode of the smaller quantum hotter. The relation seems to be

θ_A/T_A − θ_B/T_B = (θ_A − θ_B)/T.

Can this be derived in two independent ways, and what does each one assume?

My model uses the assumed characteristic temperatures θ_A = 3400 K and θ_B = 3200 K. The two gases have equal number densities, and both modes start at T₀ = 2200 K.


Answer:

The relation is correct. The exchange conserves the number of quanta, but not the vibrational energy. The mismatch between the quanta goes to the gas, and this is how T enters.

CONVENTIONS

The quantum of mode A has energy k_B θ_A, and that of mode B has k_B θ_B, with θ_A > θ_B > 0. Energies are counted from the vibrational ground state. Both modes are harmonic, with levels v = 0, 1, 2, … in A and w = 0, 1, 2, … in B. The number densities are n_A and n_B, and the mean numbers of quanta per molecule are α = ⟨v⟩ and β = ⟨w⟩. Translation and rotation are in equilibrium at T. The exchange is

A(v) + B(w) ⇄ A(v−1) + B(w+1),

and all other processes that change v or w are left out. Each forward step releases k_B(θ_A − θ_B) to translation and rotation.

The mode temperatures are defined by the mean numbers of quanta:

α = 1/[exp(θ_A/T_A) − 1], β = 1/[exp(θ_B/T_B) − 1].

It follows that

α/(α+1) = exp(−θ_A/T_A), β/(β+1) = exp(−θ_B/T_B). (1)


DERIVATION 1: RATE EQUATIONS AND DETAILED BALANCE

Step 1. Take the coupling to be linear in each oscillator's displacement, and treat it to first order. The squared matrix element for the forward step is then proportional to v(w+1). Every step has the same energy mismatch, so the forward rate coefficient is k₊ v(w+1), with k₊ independent of v and w. The reverse step, from A(v−1) + B(w+1), has the coefficient k₋ v(w+1).

Step 2. In full equilibrium at T, each forward step is balanced by its reverse:

k₊ exp[−(vθ_A + wθ_B)/T] = k₋ exp[−((v−1)θ_A + (w+1)θ_B)/T].

Hence

k₊/k₋ = exp[(θ_A − θ_B)/T]. (2)

The coefficients depend on the collisions, whose translational and rotational distributions stay at T. Equation (2) therefore also holds when the vibrations are out of equilibrium.

Step 3. A molecule pair in state (v, w) loses a quantum from A at a rate proportional to k₊ v(w+1), and gains one in A at a rate proportional to k₋ (v+1)w. If the states of colliding partners are uncorrelated, the averages factorise:

dα/dt = −n_B J, dβ/dt = +n_A J,
J = k₊ α(β+1) − k₋ (α+1)β. (3)

The sum n_A α + n_B β = Q is constant.

Step 4. Insert (1) and (2) into (3):

J = k₋ (α+1)(β+1) exp(−θ_B/T_B) × {exp[(θ_A − θ_B)/T − θ_A/T_A + θ_B/T_B] − 1}. (4)

The factors before the braces are positive. So J = 0 requires the exponent in the braces to vanish, which gives

θ_A/T_A − θ_B/T_B = (θ_A − θ_B)/T. (5)

Step 5. The system does reach this state. At fixed Q > 0, β is a linear function of α, so J is a polynomial in α of degree at most two. At α = 0 it equals −k₋β < 0, and at β = 0 it equals k₊α > 0. A polynomial of degree at most two with opposite signs at the ends of an interval has exactly one root inside. Below the root J < 0 and α grows; above it J > 0 and α falls. Every start with Q > 0 therefore leads to (5).


DERIVATION 2: MINIMUM FREE ENERGY AT A FIXED NUMBER OF QUANTA

This route uses no rate coefficients. Let p_v and q_w be the level populations of the two modes, each normalised to 1.

Step 1. Translation and rotation form a heat bath at T. When the vibrational energy U changes by ΔU at constant volume, the bath entropy changes by −ΔU/T. By the second law the total entropy cannot fall, so F = U − TS of the vibrations cannot rise. Per unit volume,

F/k_B = n_A Σ_v p_v (vθ_A + T ln p_v) + n_B Σ_w q_w (wθ_B + T ln q_w).

Step 2. The exchange keeps the number of molecules of each gas and the total number of quanta:

Σ_v p_v = 1, Σ_w q_w = 1, n_A Σ_v v p_v + n_B Σ_w w q_w = Q.

Assume that nothing else restricts the populations, and that relaxation continues until F is at its minimum under these constraints.

Step 3. Introduce a multiplier μ, in kelvin, for the quanta, and multipliers a and b for the two normalisations. Setting the derivatives with respect to p_v and q_w to zero gives

vθ_A + T(ln p_v + 1) − μv − a = 0,
wθ_B + T(ln q_w + 1) − μw − b = 0.

The solutions are geometric:

p_v ∝ exp[−v(θ_A − μ)/T], q_w ∝ exp[−w(θ_B − μ)/T].

They can be normalised when μ < θ_B. As μ rises from −∞ to θ_B, Q rises continuously from 0 without bound, so each Q > 0 has exactly one μ. Because p ln p is strictly convex and the constraints are linear, this stationary point is the unique minimum.

Step 4. A geometric distribution with ratio x has the mean x/(1−x). Comparison with (1) gives

θ_A/T_A = (θ_A − μ)/T, θ_B/T_B = (θ_B − μ)/T. (6)

Subtracting the second equation from the first removes μ and gives (5) again.


WHICH MODE IS HOTTER?

Equation (6) can be written as

T_A = T/(1 − μ/θ_A), T_B = T/(1 − μ/θ_B).

For 0 < μ < θ_B, both modes are hotter than the gas, and the smaller quantum gives the smaller denominator. Thus T < T_A < T_B. For μ < 0, both modes are colder than the gas and the order reverses: T_B < T_A < T. For μ = 0, all three temperatures agree.

Equation (4) shows the pumping directly. If both modes start at T₀, the exponent in the braces is (θ_A − θ_B)(1/T − 1/T₀). This is positive for T₀ > T, so quanta flow from A to B. Mode A cools and mode B heats up.


YOUR NUMBERS

With equal densities, α + β keeps its starting value of 0.576. Solving J = 0 under this condition gives:

Mode A: α goes from 0.271 to 0.199, and T_A ends at 1893 K.
Mode B: β goes from 0.305 to 0.377, and T_B ends at 2469 K.

The multiplier is μ = 2682 K, which lies between 0 and θ_B. Both sides of (5) equal 0.500.

There is also a ceiling for mode A. Since θ_B/T_B is positive, (5) requires

T_A < Tθ_A/(θ_A − θ_B),

which is 6800 K in your model. As Q grows without bound, T_A approaches this ceiling, while T_B has no upper bound.


WHAT EACH ROUTE ASSUMES

Both routes assume equally spaced levels, one temperature T for translation and rotation, single-quantum exchange between A and B, and no other process that changes the number of quanta.

Derivation 1 further assumes the v(w+1) scaling of the rates, detailed balance, and uncorrelated collision partners. It does not need the populations to be geometric, because (3) contains only mean values. It also gives the direction of the flow at every moment.

Derivation 2 needs neither the scaling of the rates nor detailed balance. It assumes the second law with a heat bath at T, the entropy of independent molecules, and relaxation to the minimum of F with no further conserved quantity. In return it yields the populations themselves, and it shows why the temperatures differ: the modes share the multiplier μ, and (6) turns one μ into two temperatures whenever μ ≠ 0 and θ_A ≠ θ_B.